**Equal-shift bakes for imprint with a broad barrier density**

The program tests $\ln(t_2/t_1)=(T_1/T_2-1)[\ln(\nu_0t_1)+\gamma]$, where $t_1,T_1$ and $t_2,T_2$ are the times and absolute temperatures of the hot and cool bakes, $\nu_0$ is the attempt frequency and $\gamma$ is Euler's constant. It computes the shift by quadrature over first-order relaxation probabilities and finds the matching time by root finding. It asserts agreement with the formulas for the flat-density shift, the matching time, the apparent activation energy, the ten-hour bake and the extrapolation to 25 °C. A separate simulation with random waiting times must give the same matching time within five times its statistical error. Further assertions cover the correction for a sloping density, the Arrhenius limit of a narrow density and barriers that fall linearly with temperature. For one hour at 125 °C and 10 THz, the output gives 2.94 days at 85 °C for a sharp front, 3.14 days by quadrature and 3.11 days by simulation. The other effects left out of the model are sized but not asserted; back steps, polarization loss and electron tunnelling together reduce the time to 1.45 days for the chosen parameters.

## Numerical check

```python
"""Imprint of a ferroelectric capacitor: equal-shift bakes at two temperatures.

Result under test: for a broad, temperature-independent barrier density,
    ln(t_cool/t_hot) = (T_hot/T_cool - 1) * (ln(nu*t_hot) + gamma),
so that 1 h at 125 C gives the same imprint shift as about 3 days at 85 C.
Symbols: nu attempt frequency (Hz), t bake time (s), T temperature (K),
gamma Euler's constant, E barrier (eV), KB Boltzmann constant (eV/K).
The shift is defined as the sum over barriers of density times the relaxed
probability of first-order kinetics; it is evaluated here by quadrature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

KB = const.k / const.e
GAMMA = np.euler_gamma
NU = 1.0e13
HOUR, DAY, YEAR = const.hour, const.day, const.Julian_year
T_HOT = 125.0 + const.zero_Celsius
T_COOL = 85.0 + const.zero_Celsius
T_ROOM = 25.0 + const.zero_Celsius
T_BAKE = 1.0 * HOUR

# Rough model parameters of a 10 nm hafnium zirconium oxide capacitor
E_MIN, E_MAX = 0.8, 1.8          # eV
FULL_SHIFT = 0.6                 # MV/cm when every centre has relaxed
THICKNESS_NM = 10.0
flat_grid = np.linspace(E_MIN, E_MAX, 20001)
flat_density = np.full_like(flat_grid, FULL_SHIFT / (E_MAX - E_MIN))


def shift(time, temp, grid=flat_grid, density=flat_density, nu=NU,
          gain=np.inf, soften=0.0):
    """Imprint shift (MV/cm) from the definition.

    gain: energy released by the forward step (eV); finite gain allows back steps.
    soften: linear fall of every barrier with temperature (eV/K).
    """
    rate = nu * np.exp(-(grid - soften * temp) / (KB * temp))
    back = np.exp(-gain / (KB * temp))
    relaxed = -np.expm1(-rate * (1.0 + back) * time) / (1.0 + back)
    return trapezoid(density * relaxed, grid)


def matching_time(target, shift_at_time):
    """Time (s) at which shift_at_time reaches the target shift."""
    root = brentq(lambda u: shift_at_time(np.exp(u)) - target, 0.0, 25.0,
                  xtol=1e-11)
    return np.exp(root)


def equivalent(time=T_BAKE, hot=T_HOT, cool=T_COOL, **options):
    """Time at the cool temperature that matches a bake at the hot one."""
    return matching_time(shift(time, hot, **options),
                         lambda t: shift(t, cool, **options))


def formula_time(time=T_BAKE, hot=T_HOT, cool=T_COOL, nu=NU, offset=GAMMA):
    """Derived equal-shift time; offset=0 is the sharp-front estimate."""
    return time * np.exp((hot / cool - 1.0) * (np.log(nu * time) + offset))


# Flat density: shift and equivalent time
sharp_front = KB * T_HOT * np.log(NU * T_BAKE)
mean_front = KB * T_HOT * (np.log(NU * T_BAKE) + GAMMA)
shift_hot = shift(T_BAKE, T_HOT)
shift_formula = flat_density[0] * (mean_front - E_MIN)
assert abs(shift_hot / shift_formula - 1.0) < 1e-6
t_equal = equivalent()
t_sharp = formula_time(offset=0.0)
assert abs(t_equal / formula_time() - 1.0) < 1e-4
assert 2.5 < t_sharp / DAY < 3.5 and 2.5 < t_equal / DAY < 3.5

# Apparent activation energy read from the two numerical bake times
apparent = KB * np.log(t_equal / T_BAKE) / (1.0 / T_COOL - 1.0 / T_HOT)
assert abs(apparent - mean_front) < 1e-4

# Simulation: random waiting times, no formula for the shift
rng = np.random.default_rng(7)
count = 2_000_000
barriers = E_MIN + (E_MAX - E_MIN) * (np.arange(count) + 0.5) / count
wait_hot = rng.exponential(size=count) * np.exp(barriers / (KB * T_HOT)) / NU
number_relaxed = int(np.count_nonzero(wait_hot < T_BAKE))
wait_cool = rng.exponential(size=count) * np.exp(barriers / (KB * T_COOL)) / NU
t_random = np.partition(wait_cool, number_relaxed)[number_relaxed]
# statistical error of ln(time) is about 0.005; five of these are allowed
assert abs(np.log(t_random / formula_time())) < 0.025

# Longer bake and lower temperature of use
t_equal_ten = equivalent(time=10.0 * HOUR)
assert abs(np.log(t_equal_ten / t_equal) - T_HOT / T_COOL * np.log(10.0)) < 1e-3
t_room = equivalent(cool=T_ROOM)
assert abs(t_room / formula_time(cool=T_ROOM) - 1.0) < 1e-3


def gaussian(centre, width):
    """Barrier grid and density of a Gaussian distribution."""
    low = max(0.0, centre - 9.0 * width)
    grid = np.linspace(low, centre + 9.0 * width, 20001)
    density = np.exp(-0.5 * ((grid - centre) / width) ** 2)
    return {"grid": grid, "density": FULL_SHIFT * density / trapezoid(density, grid)}


# Sloping density: leading correction to ln(time)
centre, width = 1.2, 0.3
t_gauss = equivalent(**gaussian(centre, width))
log_slope = -(mean_front - centre) / width ** 2
predicted = (np.pi ** 2 / 12.0) * KB * (T_HOT ** 2 - T_COOL ** 2) * log_slope / T_COOL
found = np.log(t_gauss / t_equal)
# the next term of the expansion is of order 0.001
assert abs(found - predicted) < 0.002 and abs(found) > 0.004
t_gauss_01 = equivalent(**gaussian(centre, 0.1))

# Narrow density: ordinary Arrhenius factor of its own barrier
single = 1.5
t_narrow = equivalent(**gaussian(single, 0.005))
t_arrhenius = T_BAKE * np.exp(single / KB * (1.0 / T_COOL - 1.0 / T_HOT))
assert abs(t_narrow / t_arrhenius - 1.0) < 0.01
assert t_narrow / DAY > 4.0

# Barriers that fall linearly with temperature
soften = 1.0e-4
t_soft = equivalent(soften=soften)
assert abs(t_soft / formula_time(nu=NU * np.exp(soften / KB)) - 1.0) < 1e-3

# Back steps: doubly charged defect moved by a local field
hop_nm, charge = 0.3, 2.0
gain_per_field = charge * hop_nm * 0.1          # eV per MV/cm
t_back = {f: equivalent(gain=gain_per_field * f) for f in (1.0, 3.0)}

# Pyroelectric loss: shift per centre taken proportional to polarization
pyro, polarization = 50.0, 20.0                # uC/(m2 K), uC/cm2
loss = pyro * 1e-4 * (T_HOT - T_COOL) / polarization
t_pyro = matching_time((1.0 - loss) * shift_hot, lambda t: shift(t, T_COOL))

# Electron tunnelling: part of the shift grows as ln(nu*t) at any temperature
share = 0.1


def with_tunnelling(time, thermal, reference):
    growth = np.log(NU * time) / np.log(NU * T_BAKE)
    return (1.0 - share) * thermal + share * reference * growth


t_tunnel = matching_time(
    shift_hot, lambda t: with_tunnelling(t, shift(t, T_COOL), shift_hot))

# Back steps at 1 MV/cm, pyroelectric loss and electron tunnelling together
hot_back = shift(T_BAKE, T_HOT, gain=gain_per_field)
t_joint = matching_time(
    (1.0 - loss) * hot_back,
    lambda t: with_tunnelling(t, shift(t, T_COOL, gain=gain_per_field), hot_back))

# Leading tunnelling correction of the ionic step, barrier frequency = NU


def wigner(temp):
    return 1.0 + (const.h * NU / (const.k * temp)) ** 2 / 24.0


t_wigner = matching_time(shift(T_BAKE, T_HOT, nu=NU * wigner(T_HOT)),
                         lambda t: shift(t, T_COOL, nu=NU * wigner(T_COOL)))

# Oven ramps: extra time at the hot temperature for the barrier at the front
ramp = 10.0 / 60.0                              # K/s
one_ramp = quad(lambda temp: np.exp(-mean_front / KB * (1.0 / temp - 1.0 / T_HOT)),
                T_ROOM, T_HOT)[0] / ramp
t_ramp = equivalent(time=T_BAKE + 2.0 * one_ramp)
t_oven = equivalent(hot=T_HOT + 2.0)
t_low_nu, t_high_nu = equivalent(nu=0.1 * NU), equivalent(nu=10.0 * NU)

print("INPUTS")
print(f"attempt frequency: {NU / 1e12:.0f} THz")
print(f"hot and cool bake temperatures: {T_HOT:.2f} K, {T_COOL:.2f} K")
print(f"hot bake time: {T_BAKE:.0f} s")
print(f"Boltzmann constant: {KB:.6e} eV/K; Euler gamma: {GAMMA:.4f}")
print(f"flat barrier density from {E_MIN:.1f} to {E_MAX:.1f} eV")
print(f"full shift: {FULL_SHIFT:.1f} MV/cm; film: {THICKNESS_NM:.0f} nm")
print("MAIN RESULT")
print(f"kT hot, kT cool: {KB * T_HOT:.5f} eV, {KB * T_COOL:.5f} eV")
print(f"ln(nu t) of hot bake: {np.log(NU * T_BAKE):.4f}")
print(f"temperature ratio hot/cool: {T_HOT / T_COOL:.5f}")
print(f"sharp front barrier: {sharp_front:.4f} eV")
print(f"mean front barrier: {mean_front:.4f} eV")
print(f"apparent activation energy from bake times: {apparent:.4f} eV")
print(f"shift after hot bake, quadrature: {shift_hot:.5f} MV/cm")
print(f"shift after hot bake, formula: {shift_formula:.5f} MV/cm")
print(f"shift as voltage: {shift_hot * THICKNESS_NM * 0.1:.3f} V")
print(f"85 C time, sharp front: {t_sharp / HOUR:.2f} h = {t_sharp / DAY:.2f} days")
print(f"85 C time, quadrature: {t_equal / HOUR:.2f} h = {t_equal / DAY:.2f} days")
print(f"85 C time, random waiting times: {t_random / DAY:.2f} days")
print(f"85 C time matching 10 h at 125 C: {t_equal_ten / DAY:.1f} days")
print(f"  growth over the 1 h case: factor {t_equal_ten / t_equal:.2f}")
print(f"25 C time matching 1 h at 125 C: {t_room / YEAR:.0f} years")
print("SHAPE OF THE BARRIER DENSITY (85 C time)")
print(f"Gaussian, centre {centre:.1f} eV, sd {width:.1f} eV: {t_gauss / DAY:.3f} days")
print(f"  change of ln(time): found {found:.4f}, predicted {predicted:.4f}")
print(f"Gaussian, centre {centre:.1f} eV, sd 0.1 eV: {t_gauss_01 / DAY:.2f} days")
print(f"narrow, centre {single:.1f} eV, sd 0.005 eV: {t_narrow / DAY:.2f} days")
print(f"  Arrhenius with {single:.1f} eV: {t_arrhenius / DAY:.2f} days")
print("NEGLECTED EFFECTS (85 C time with each one included)")
print(f"defect charge {charge:.0f} e, step {hop_nm:.1f} nm")
for field, value in t_back.items():
    print(f"back steps, {field:.0f} MV/cm, gain {gain_per_field * field:.2f} eV: "
          f"{value / DAY:.2f} days")
print(f"pyroelectric coefficient: {pyro:.0f} uC/(m2 K)")
print(f"polarization: {polarization:.0f} uC/cm2; loss over 40 K: {100 * loss:.1f} %")
print(f"pyroelectric loss: {t_pyro / DAY:.2f} days")
print(f"electron tunnelling, {100 * share:.0f} % of shift: {t_tunnel / DAY:.2f} days")
print(f"back steps (1 MV/cm), loss, tunnelling jointly: {t_joint / DAY:.2f} days")
print(f"ionic tunnelling rate factors hot, cool: {wigner(T_HOT):.3f}, {wigner(T_COOL):.3f}")
print(f"ionic tunnelling: {t_wigner / DAY:.2f} days")
print(f"barrier softening {soften * 1e3:.1f} meV/K: {t_soft / DAY:.2f} days")
print(f"attempt frequency 1 THz: {t_low_nu / DAY:.2f} days")
print(f"attempt frequency 100 THz: {t_high_nu / DAY:.2f} days")
print(f"two ramps at {ramp * 60:.0f} K/min add {2 * one_ramp / 60:.2f} min at 125 C")
print(f"oven ramps: {t_ramp / DAY:.2f} days")
print(f"oven 2 K too hot: {t_oven / DAY:.2f} days")
print("no test failed")
```

Printed output:

```
INPUTS
attempt frequency: 10 THz
hot and cool bake temperatures: 398.15 K, 358.15 K
hot bake time: 3600 s
Boltzmann constant: 8.617333e-05 eV/K; Euler gamma: 0.5772
flat barrier density from 0.8 to 1.8 eV
full shift: 0.6 MV/cm; film: 10 nm
MAIN RESULT
kT hot, kT cool: 0.03431 eV, 0.03086 eV
ln(nu t) of hot bake: 38.1223
temperature ratio hot/cool: 1.11169
sharp front barrier: 1.3080 eV
mean front barrier: 1.3278 eV
apparent activation energy from bake times: 1.3278 eV
shift after hot bake, quadrature: 0.31667 MV/cm
shift after hot bake, formula: 0.31667 MV/cm
shift as voltage: 0.317 V
85 C time, sharp front: 70.65 h = 2.94 days
85 C time, quadrature: 75.35 h = 3.14 days
85 C time, random waiting times: 3.11 days
85 C time matching 10 h at 125 C: 40.6 days
  growth over the 1 h case: factor 12.93
25 C time matching 1 h at 125 C: 49 years
SHAPE OF THE BARRIER DENSITY (85 C time)
Gaussian, centre 1.2 eV, sd 0.3 eV: 3.110 days
  change of ln(time): found -0.0094, predicted -0.0085
Gaussian, centre 1.2 eV, sd 0.1 eV: 2.96 days
narrow, centre 1.5 eV, sd 0.005 eV: 5.49 days
  Arrhenius with 1.5 eV: 5.50 days
NEGLECTED EFFECTS (85 C time with each one included)
defect charge 2 e, step 0.3 nm
back steps, 1 MV/cm, gain 0.06 eV: 2.08 days
back steps, 3 MV/cm, gain 0.18 eV: 3.03 days
pyroelectric coefficient: 50 uC/(m2 K)
polarization: 20 uC/cm2; loss over 40 K: 1.0 %
pyroelectric loss: 2.65 days
electron tunnelling, 10 % of shift: 2.56 days
back steps (1 MV/cm), loss, tunnelling jointly: 1.45 days
ionic tunnelling rate factors hot, cool: 1.061, 1.075
ionic tunnelling: 3.12 days
barrier softening 0.1 meV/K: 3.57 days
attempt frequency 1 THz: 2.43 days
attempt frequency 100 THz: 4.06 days
two ramps at 10 K/min add 1.96 min at 125 C
oven ramps: 3.25 days
oven 2 K too hot: 3.90 days
no test failed
```
